**Huygens wavelets at protruding and re-entrant silicon corners**

For uniform etch distance d, a protruding silicon corner of angle α stays sharp and its tip moves d/sin(α/2), while a re-entrant corner of angle β becomes an arc of radius d and sweep β − 180°. The program finds distances from densely sampled surfaces and asserts these results for six corner angles. For a ridge of width W = 3000 nm, height H = 2000 nm and period S = 8000 nm, etched by d = 600 nm, it also asserts the front position, top sharpness, foot circle, restart property and removed area. The output gives a tip travel of 848.5 nm and a fitted foot radius of 600.00 nm. Corners with an initial radius of 50 nm become sharp at the top and reach a radius of 650 nm at the foot. A separate finite-difference solution of Laplace's equation gives transport-limited flux exponents of −0.351 and 1.000, against −1/3 and 1 from the wedge solution; the assertion allows 0.06 for the finite grid and outer boundary. For an assumed 2% slower diagonal rate, intersections of moving planes give foot curvature radii from 504 to 684 nm. The reagent and temperature figures are estimates from rough inputs, not tests of a real bath.

## Verification by program

```python
"""Uniform-speed etching of silicon corners, tested with Huygens wavelets.

Result under test: after etch distance d, a protruding silicon corner of
angle alpha < 180 deg stays sharp and its tip moves d/sin(alpha/2);
a re-entrant corner of angle beta > 180 deg becomes an arc of radius d,
centred on the old corner, with sweep beta - 180 deg.
Ridge: width W, height H, period S; x is horizontal, y is vertical,
the original floor is y = 0 and the ridge centre is x = 0. Lengths in nm.
Wavelet distances come from dense samples of the original surface.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.spatial import cKDTree
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve


def line(start, end, spacing=1.0):
    start, end = np.array(start, float), np.array(end, float)
    count = max(2, int(np.ceil(np.linalg.norm(end - start) / spacing)) + 1)
    return start + np.linspace(0, 1, count)[:, None] * (end - start)


def arc(centre, radius, first_deg, last_deg, count=2001):
    angle = np.radians(np.linspace(first_deg, last_deg, count))
    return np.array(centre) + radius * np.column_stack(
        (np.cos(angle), np.sin(angle)))


def front_on_ray(tree, origin, direction, distance, low, high):
    origin, direction = np.array(origin, float), np.array(direction, float)
    return brentq(lambda s: tree.query(origin + s * direction)[0] - distance,
                  low, high, xtol=1e-10)


# Corners of several angles, with etch distance 1
corner_rows = []
for angle_deg in (60, 90, 120, 240, 270, 300):
    angle = np.radians(angle_deg)
    steps = np.arange(1, 12001)[:, None] * 0.001
    faces = np.vstack(([[0.0, 0.0]], steps * [1.0, 0.0],
                       steps * [np.cos(angle), np.sin(angle)]))
    tree = cKDTree(faces)
    bisector = [np.cos(angle / 2), np.sin(angle / 2)]
    travel = front_on_ray(tree, [0, 0], bisector, 1.0, 0.01, 6.0)
    theta = (np.arange(20000) + 0.5) * angle / 20000
    nearest = tree.query(np.column_stack((np.cos(theta), np.sin(theta))))[1]
    sweep = np.degrees(np.mean(nearest == 0) * angle)
    expected_travel = 1 / np.sin(angle / 2) if angle_deg < 180 else 1.0
    assert abs(travel - expected_travel) < 1e-5
    assert abs(sweep - max(0, angle_deg - 180)) < 0.15
    corner_rows.append((angle_deg, travel, sweep))

# Ridge example
W, H, S = 3000.0, 2000.0, 8000.0
rate, etch_time = 20.0, 30.0
d = rate * etch_time
initial = np.vstack((line((-1000, H), (W / 2, H)),
                     line((W / 2, H), (W / 2, 0)),
                     line((W / 2, 0), (6000, 0))))
source = cKDTree(initial)


def predicted_front(distance):
    side = W / 2 - distance
    return np.vstack((line((-1000, H - distance), (side, H - distance)),
                      line((side, H - distance), (side, 0)),
                      arc((W / 2, 0), distance, 180, 270),
                      line((W / 2, -distance), (6000, -distance))))


final_front = predicted_front(d)
final_front = final_front[(final_front[:, 0] >= 0)
                          & (final_front[:, 0] <= S / 2)]
front_error = np.max(np.abs(source.query(final_front)[0] - d))
halfway = cKDTree(predicted_front(d / 2))
restart_error = np.max(np.abs(halfway.query(final_front)[0] - d / 2))
assert front_error < 0.005 and restart_error < 0.005

# Measured features of the wavelet front
diagonal = np.array([-1.0, -1.0]) / np.sqrt(2)
tip_travel = front_on_ray(source, (W / 2, H), diagonal, d, 1, 2 * d)
new_top = H - front_on_ray(source, (0, H), (0, -1), d, 1, 2 * d)
new_floor = -front_on_ray(source, (S / 2, 0), (0, -1), d, 1, 2 * d)
side_mid = W / 2 - front_on_ray(source, (W / 2, H / 2), (-1, 0), d, 1, 1.5 * d)
side_near_tip = W / 2 - front_on_ray(
    source, (W / 2, new_top - 1), (-1, 0), d, 1, 1.5 * d)
sharpness_error = abs(side_near_tip - side_mid)
assert sharpness_error < 0.01
assert abs(tip_travel - np.sqrt(2) * d) < 0.01
assert abs(new_top - new_floor - H) < 0.01
assert abs(2 * side_mid - (W - 2 * d)) < 0.01

# Free circle fit to the foot of the wavelet front
foot_x = np.linspace(W / 2 - d + 20, W / 2 - 5, 40)
foot_y = np.array([-front_on_ray(source, (x, 0), (0, -1), d, 0, 2 * d)
                   for x in foot_x])
design = np.column_stack((2 * foot_x, 2 * foot_y, np.ones_like(foot_x)))
fit = np.linalg.lstsq(design, foot_x**2 + foot_y**2, rcond=None)[0]
foot_radius = np.sqrt(fit[2] + fit[0]**2 + fit[1]**2)
assert abs(foot_radius - d) < 0.05
assert np.hypot(fit[0] - W / 2, fit[1]) < 0.05

# Removed area in half a period, by counting cells
cell = 10.0
grid_x, grid_y = np.meshgrid(np.arange(cell / 2, S / 2, cell),
                             np.arange(-700 + cell / 2, H, cell))
was_silicon = (grid_y < 0) | (grid_x < W / 2)
cells = np.column_stack((grid_x[was_silicon], grid_y[was_silicon]))
area_counted = np.sum(source.query(cells)[0] < d) * cell**2
area_formula = d * (S / 2 + H) - d**2 + np.pi * d**2 / 4
assert abs(area_counted / area_formula - 1) < 1e-3

# Corners that already have a radius r0
r0, short_etch = 50.0, 20.0
round_top = cKDTree(np.vstack((line((-1500, 0), (-r0, 0), 0.2),
                               arc((-r0, -r0), r0, 0, 90),
                               line((0, -r0), (0, -1500), 0.2))))
top_radii = []
for distance in (short_etch, d):
    reach = front_on_ray(round_top, (0, 0), diagonal, distance,
                         (np.sqrt(2) - 1) * r0, 2 * distance + r0)
    gap = reach - np.sqrt(2) * distance
    top_radii.append(gap / (np.sqrt(2) - 1))
    assert abs(top_radii[-1] - max(0, r0 - distance)) < 0.02
round_foot = cKDTree(np.vstack((line((1500, 0), (r0, 0), 0.2),
                                arc((r0, r0), r0, 180, 270),
                                line((0, r0), (0, 1500), 0.2))))
foot_radii = [front_on_ray(round_foot, (r0, r0), (np.cos(a), np.sin(a)),
                           d, r0, r0 + 2 * d)
              for a in np.radians([185, 205, 225, 245, 265])]
assert np.max(np.abs(np.array(foot_radii) - r0 - d)) < 0.02


# Transport-limited opposite case: Laplace equation, zero at silicon
def concentration_exponent(protruding):
    n = 301
    middle = n // 2
    axis = np.arange(n) - middle
    x, y = np.meshgrid(axis, axis, indexing="ij")
    silicon = ((x <= 0) & (y <= 0)) if protruding else ((x <= 0) | (y <= 0))
    outer = (abs(x) == middle) | (abs(y) == middle)
    fixed = (silicon | outer).ravel()
    value = np.where(silicon, 0.0, 1.0).ravel()
    second = diags([np.ones(n - 1), -2 * np.ones(n), np.ones(n - 1)],
                   [-1, 0, 1])
    laplace = (kron(identity(n), second) + kron(second, identity(n))).tocsr()
    free_rows = laplace[np.flatnonzero(~fixed)]
    matrix = free_rows[:, np.flatnonzero(~fixed)].tocsc()
    right = -free_rows[:, np.flatnonzero(fixed)] @ value[fixed]
    value[~fixed] = spsolve(matrix, right)
    value = value.reshape(n, n)
    return np.log2(value[middle + 16, middle + 16]
                   / value[middle + 8, middle + 8])


flux_protruding = concentration_exponent(True) - 1
flux_reentrant = concentration_exponent(False) - 1
# Finite grid and outer boundary limit the accuracy of these exponents
assert abs(flux_protruding + 1 / 3) < 0.06
assert abs(flux_reentrant - 1) < 0.06

# Slight anisotropy: the diagonal plane is slower by a fraction a
a = 0.02
normal = np.linspace(0, np.pi / 2, 2001)
step = normal[1] - normal[0]
support = d * (1 - a * (1 - np.cos(4 * normal)) / 2)
h1, h2, t1, t2 = support[:-1], support[1:], normal[:-1], normal[1:]
vertex = np.column_stack((h1 * np.sin(t2) - h2 * np.sin(t1),
                          h2 * np.cos(t1) - h1 * np.cos(t2))) / np.sin(step)
local_radius = np.linalg.norm(np.diff(vertex, axis=0), axis=1) / step
radius_formula = d * (1 - a / 2 - 7.5 * a * np.cos(4 * normal[1:-1]))
assert np.max(np.abs(local_radius - radius_formula)) < 0.05
for signed_a in (-a, a):
    plane_shift = 1 - signed_a * (1 - np.cos(4 * normal)) / 2
    tip_projection = np.cos(normal) + np.sin(normal)
    assert np.all(plane_shift <= tip_projection + 1e-12)

# Reagent depletion and temperature drift
lattice = const.physical_constants["lattice parameter of silicon"][0]
hf_per_si, hf_molar, diffusivity_cm2 = 6, 2.0, 1e-5
hf_flux = hf_per_si * 8 / lattice**3 * rate * 1e-9 / const.N_A
drop_per_metre = hf_flux / (diffusivity_cm2 * 1e-4 * hf_molar * 1e3)
film = 20000.0
ridge_drop = drop_per_metre * H * 1e-9
film_drop = drop_per_metre * film * 1e-9
temperature, activation, drift = 298.0, 0.2, 1.0
k_ev = const.k / const.e
rate_change = np.exp(activation / k_ev
                     * (1 / temperature - 1 / (temperature + drift))) - 1
assert ridge_drop < 0.05 and film_drop < 0.3

print("Corner tests, etch distance = 1")
for angle_deg, travel, sweep in corner_rows:
    print(f"silicon angle {angle_deg} deg: bisector travel {travel:.4f}, "
          f"arc sweep {sweep:.1f} deg")
print(f"Ridge width, height, period: {W:.0f}, {H:.0f}, {S:.0f} nm")
print(f"Etch rate (rough): {rate:.0f} nm/s; time: {etch_time:.0f} s")
print(f"Etch distance: {d:.0f} nm")
print(f"New top width: {2 * side_mid:.1f} nm")
print(f"New top and floor levels: {new_top:.1f}, {new_floor:.1f} nm")
print(f"New ridge height: {new_top - new_floor:.1f} nm")
print(f"Straight side wall left: {new_top:.1f} nm")
print(f"Protruding tip travel: {tip_travel:.1f} nm = "
      f"{10 * tip_travel:.0f} angstrom")
print(f"Protruding tip speed: {tip_travel / etch_time:.2f} nm/s")
print(f"Side-wall deviation 1 nm below tip: {sharpness_error:.4f} nm")
print(f"Fitted foot radius: {foot_radius:.2f} nm = "
      f"{10 * foot_radius:.0f} angstrom")
print(f"Fitted foot centre x, y: {fit[0]:.2f}, {fit[1] + 0.0:.2f} nm")
print(f"Length of one foot arc: {np.pi * foot_radius / 2:.1f} nm")
print(f"Largest front error, one step: {front_error:.5f} nm")
print(f"Largest front error, restarted: {restart_error:.5f} nm")
print(f"Removed half-period area, counted: {area_counted / 1e6:.4f} um^2")
print(f"Removed half-period area, formula: {area_formula / 1e6:.4f} um^2")
print(f"Initial corner radius: {r0:.0f} nm")
print(f"Top radius after {short_etch:.0f} nm etch: {top_radii[0]:.2f} nm")
print(f"Top radius after {d:.0f} nm etch: {abs(top_radii[1]):.2f} nm")
print(f"Initially rounded foot after etch: {np.mean(foot_radii):.2f} nm")
print(f"Transport-limited flux exponent, protruding: {flux_protruding:.3f}")
print(f"Transport-limited flux exponent, re-entrant: {flux_reentrant:.3f}")
print(f"HF concentration (rough): {hf_molar:.1f} mol/L")
print(f"HF diffusivity (rough): {diffusivity_cm2:.1e} cm^2/s")
print(f"HF used per silicon atom: {hf_per_si}")
print(f"HF drop over height H, flat silicon: {100 * ridge_drop:.2f} percent")
print(f"Front shift if rate follows this drop: {ridge_drop * d:.1f} nm")
print(f"Assumed stagnant film: {film:.0f} nm")
print(f"HF drop across film, flat silicon: {100 * film_drop:.1f} percent")
print(f"Assumed slower diagonal rate: {100 * a:.1f} percent")
print(f"Diagonal foot shift from anisotropy: {a * d:.1f} nm")
print(f"Foot curvature radius range: {local_radius.min():.1f} to "
      f"{local_radius.max():.1f} nm")
print(f"Temperature: {temperature:.0f} K; drift: {drift:.0f} K")
print(f"Activation energy (rough): {activation:.1f} eV")
print(f"Etch-distance change from drift: {rate_change * d:.1f} nm")
print(f"Silicon lattice parameter: {lattice * 1e9:.3f} nm")
print("finished without a failed check")
```

Running it gives:

```
Corner tests, etch distance = 1
silicon angle 60 deg: bisector travel 2.0000, arc sweep 0.0 deg
silicon angle 90 deg: bisector travel 1.4142, arc sweep 0.0 deg
silicon angle 120 deg: bisector travel 1.1547, arc sweep 0.0 deg
silicon angle 240 deg: bisector travel 1.0000, arc sweep 60.0 deg
silicon angle 270 deg: bisector travel 1.0000, arc sweep 90.0 deg
silicon angle 300 deg: bisector travel 1.0000, arc sweep 120.1 deg
Ridge width, height, period: 3000, 2000, 8000 nm
Etch rate (rough): 20 nm/s; time: 30 s
Etch distance: 600 nm
New top width: 1800.0 nm
New top and floor levels: 1400.0, -600.0 nm
New ridge height: 2000.0 nm
Straight side wall left: 1400.0 nm
Protruding tip travel: 848.5 nm = 8485 angstrom
Protruding tip speed: 28.28 nm/s
Side-wall deviation 1 nm below tip: 0.0000 nm
Fitted foot radius: 600.00 nm = 6000 angstrom
Fitted foot centre x, y: 1500.00, -0.00 nm
Length of one foot arc: 942.5 nm
Largest front error, one step: 0.00000 nm
Largest front error, restarted: 0.00000 nm
Removed half-period area, counted: 3.5226 um^2
Removed half-period area, formula: 3.5227 um^2
Initial corner radius: 50 nm
Top radius after 20 nm etch: 30.00 nm
Top radius after 600 nm etch: 0.00 nm
Initially rounded foot after etch: 650.00 nm
Transport-limited flux exponent, protruding: -0.351
Transport-limited flux exponent, re-entrant: 1.000
HF concentration (rough): 2.0 mol/L
HF diffusivity (rough): 1.0e-05 cm^2/s
HF used per silicon atom: 6
HF drop over height H, flat silicon: 1.00 percent
Front shift if rate follows this drop: 6.0 nm
Assumed stagnant film: 20000 nm
HF drop across film, flat silicon: 10.0 percent
Assumed slower diagonal rate: 2.0 percent
Diagonal foot shift from anisotropy: 12.0 nm
Foot curvature radius range: 504.0 to 684.0 nm
Temperature: 298 K; drift: 1 K
Activation energy (rough): 0.2 eV
Etch-distance change from drift: 15.8 nm
Silicon lattice parameter: 0.543 nm
finished without a failed check
```
